**Drive-level capacitance profiling of an amorphous-silicon Schottky diode**

**Problem**

A Schottky diode on n-type hydrogenated amorphous silicon (a-Si:H) is held at T = 360 K and driven by a sinusoidal voltage of frequency f = 100 Hz. Bias is counted positive in the forward direction, and dV > 0 is the peak-to-peak amplitude of the drive. The dc bias is readjusted at each amplitude so that the most forward voltage of the cycle stays at V_max = −2.0 V. The capacitance C is the amplitude of the charge at frequency f divided by the amplitude of the voltage. The readings are those of a model diode:

| dV (V) | dc bias (V) | C (pF) |
|---|---|---|
| 0.1 | -2.05 | 419.50 |
| 0.2 | -2.10 | 414.26 |
| 0.3 | -2.15 | 409.25 |

The contact area is A = 0.02 cm². The following parameters are assumed: relative permittivity ε_r = 12, attempt frequency ν = 10¹³ s⁻¹, bulk Fermi level Δ = 0.50 eV below the conduction-band edge E_C, and effective density of conduction-band states N_C = 2 × 10²⁰ cm⁻³.

(a) Derive the relation between the amplitude dependence of C and the density of responding charge.

(b) Find the drive-level density N_DL and the response moment ⟨x⟩ at which it is plotted.

(c) Find the energy window that is sampled and the mean density of gap states in it.

(d) Find the depth x_e at which the deepest responding states cross the Fermi level, if the density of states is constant in the window.

**Solution**

**(a) The formula**

*Premises.* The metal lies at x = 0 and the semiconductor at x > 0. The semiconductor is uniform and thicker than the depleted layer, and its neutral part follows the drive without a voltage drop. An electron at depth E below E_C is emitted at the rate ν exp(−E/kT). Setting this rate equal to ω = 2πf gives the cutoff depth

E_ω = kT ln(ν/ω).

States shallower than E_ω are taken to follow the drive at each instant, and deeper ones to keep their charge during the cycle. The occupation is taken to change abruptly at the Fermi level E_F. The fixed V_max is taken to provide the same starting charge distribution for all three readings.

*The edge of the response.* Let ψ(x) be the upward band bending in volts, with ψ = 0 in the neutral bulk. For charge density ρ and permittivity ε = ε_r ε₀, Poisson's equation reads d²ψ/dx² = ρ/ε. Multiplying by x and integrating by parts gives

ψ(0) = (1/ε) ∫₀^∞ x ρ dx.

At x_e the Fermi level lies E_ω below E_C, so the band bending there is ψ_e = (E_ω − Δ)/q. All states above the cutoff are empty at this point, and the free electrons are taken to be removed. The charge density is therefore

ρ_e = q N_DL, with N_DL = n + ∫ g(E) dE from E_C − E_ω to E_F.

Here n is the free-electron density of the bulk, g is the density of gap states per unit volume and energy, and the energies in the integral are those of the neutral bulk.

*A voltage step.* Start at V_max and increase the reverse bias by u. The edge moves from x_e to x_e + δ. The charge profile beyond the edge depends on ψ alone, so it shifts by δ without changing shape. The strip that has been passed acquires the density ρ_e, because the deeper states in it remain filled.

With F_e = −dψ/dx at the edge, Gauss's law gives the charge per area beyond the edge as εF_e. The shift of this charge adds εF_e δ to the first moment, and the strip adds ρ_e(x_e δ + δ²/2). Hence

u = (ρ_e/ε)(⟨x⟩ δ + δ²/2), with ⟨x⟩ = x_e + εF_e/ρ_e.

The added charge is ΔQ = A ρ_e δ. Taking the positive root for δ,

ΔQ(u) = A ρ_e [√(⟨x⟩² + 2εu/ρ_e) − ⟨x⟩] = C₀u + C₁u² + …,

C₀ = εA/⟨x⟩,  C₁ = −ε²A/(2ρ_e⟨x⟩³).

*The sinusoidal drive.* During the cycle u = (dV/2)(1 − cos ωt). The component of C₀u + C₁u² at frequency f is −(dV/2)(C₀ + C₁dV) cos ωt. Division by the voltage amplitude dV/2 gives

C = C₀ + C₁dV + C₂dV² + …,

where C₂ comes from the u³ term of the charge. Eliminating ⟨x⟩ from C₀ and C₁ yields

**N_DL = −C₀³/(2qεA²C₁),  ⟨x⟩ = εA/C₀.**

**(b) Density and position**

The series is cut after the quadratic term. Let C_a, C_b and C_c be the readings at amplitudes h, 2h and 3h, with h = 0.1 V. The parabola through them has

C₀ = 3C_a − 3C_b + C_c = 424.97 pF,

C₁ = (−5C_a + 8C_b − 3C_c)/(2h) = −55.85 pF/V.

The permittivity is ε = 1.06 × 10⁻¹² F/cm. In farads, volts and centimetres,

N_DL = (4.250 × 10⁻¹⁰ F)³ / [2 (1.602 × 10⁻¹⁹ C)(1.063 × 10⁻¹² F/cm)(0.02 cm²)²(5.585 × 10⁻¹¹ F/V)]

N_DL = 1.01 × 10¹⁶ cm⁻³.

The units reduce to F V/(C cm³) = cm⁻³. The response moment is

⟨x⟩ = (1.063 × 10⁻¹² F/cm)(0.02 cm²)/(4.250 × 10⁻¹⁰ F) = 5.00 × 10⁻⁵ cm = 0.500 µm.

*Check of the truncation.* With V_s = −C₀/(4C₁) = 1.90 V, the full charge law is

ΔQ(u) = 2C₀V_s[√(1 + u/V_s) − 1].

Its component at frequency f for dV = 0.3 V corresponds to C = 409.35 pF. The reading is 409.25 pF, and the two agree to better than one part in a thousand.

**(c) Energy window and gap states**

The angular frequency is ω = 628 s⁻¹ and the thermal energy is kT = 0.0310 eV. Thus

E_ω = (0.0310 eV) ln[(10¹³ s⁻¹)/(628 s⁻¹)] = 0.729 eV.

The window extends from 0.50 eV to 0.729 eV below E_C, a width of 0.229 eV.

For Boltzmann statistics the free-electron density is

n = N_C exp(−Δ/kT) = 2.00 × 10¹³ cm⁻³,

which is less than one hundredth of N_DL. The mean density of gap states in the window is

ḡ = (N_DL − n)/(E_ω − Δ) = 4.40 × 10¹⁶ cm⁻³ eV⁻¹.

**(d) Depth of the crossing**

Take g = ḡ throughout the window and omit n. Beyond x_e the emptied states then give ρ = q²ḡψ, so that

d²ψ/dx² = ψ/L²,  L = √(ε/(q²ḡ)) = 0.123 µm.

The solution that vanishes in the bulk is ψ = ψ_e exp[−(x − x_e)/L]. It gives F_e = ψ_e/L and ρ_e = εψ_e/L², hence εF_e/ρ_e = L. Therefore

x_e = ⟨x⟩ − L = 0.500 µm − 0.123 µm = 0.377 µm.

The response moment lies deeper than the crossing point by L, because it includes the charge response of the tail.

**Results**

| Quantity | Value |
|---|---|
| N_DL | 1.01 × 10¹⁶ cm⁻³ |
| ⟨x⟩ | 0.500 µm |
| E_ω | 0.729 eV |
| ḡ | 4.40 × 10¹⁶ cm⁻³ eV⁻¹ |
| x_e | 0.377 µm |

These values belong to the model diode with the assumed parameters and the premises of part (a).